# Stress-free, charge-neutral walls between rhombohedral ferroelectric domains: test program

```python
# Result under test: for rhombohedral ferroelectric domains with polarization
# along s and t (vectors of signs +-1, neither parallel nor antiparallel), the coherent stress-free walls have
# normals s+t and s-t in the cubic parent frame, and only s+t is charge-neutral.
# Thus 71-degree walls are {110} planes and 109-degree walls are {100} planes.
# Symbols: U = stretch of a domain, R = rotation that joins two domains,
# n = wall normal in the parent frame, P0 = spontaneous polarization,
# ratio = stretch along the polar axis / stretch across it,
# alpha = rhombohedral lattice angle, theta = angle between s and t.
import itertools
import numpy as np
from scipy.optimize import least_squares
from scipy.constants import epsilon_0, e as e_charge

I3 = np.eye(3)
rng = np.random.default_rng(7)


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


def stretches(alpha_deg, volume=1.0):
    c = np.cos(np.radians(alpha_deg))
    ratio = np.sqrt((1 + 2 * c) / (1 - c))
    across = (volume / ratio) ** (1 / 3)
    return ratio * across, across


def stretch_tensor(s, alpha_deg, volume=1.0):
    along, across = stretches(alpha_deg, volume)
    return across * I3 + (along - across) * np.outer(unit(s), unit(s))


# ---- model parameters (round values, rough regime of perovskites) ----
P0 = 0.60               # C/m^2
alpha = 89.5            # degrees
cell = 0.40e-9          # m
width = 100e-9          # m, domain width
c11, c12, c44 = 300e9, 150e9, 80e9   # Pa
eps_r = 50.0            # linear relative permittivity
gap_eV = 3.0            # band gap
breakdown = 1e8         # V/m
wall_thickness = 1e-9   # m
E_work = 1e7            # V/m, working field
chi_difference = 30.0   # susceptibility along minus across the polar axis
d_piezo = 50e-12        # m/V

# lattice angle measured on the deformed cell edges
U111 = stretch_tensor((1, 1, 1), alpha)
edge_cos = unit(U111[:, 0]) @ unit(U111[:, 1])
assert abs(np.degrees(np.arccos(edge_cos)) - alpha) < 1e-9


# ---- search over all wall directions, from equality of lengths ----
def search_walls(s, t, alpha_deg, volume, charge_weight, starts=16):
    Us = stretch_tensor(s, alpha_deg, volume)
    Ut = stretch_tensor(t, alpha_deg, volume)
    M = Us @ Us - Ut @ Ut
    M = M / np.linalg.norm(M, 2)
    jump = unit(s - t)

    def residual(x):
        n = unit(x)
        Q = I3 - np.outer(n, n)
        return np.concatenate([(Q @ M @ Q).ravel(),
                               [charge_weight * (jump @ n), x @ x - 1]])

    found = []
    for _ in range(starts):
        fit = least_squares(residual, unit(rng.normal(size=3)), method="lm",
                            xtol=1e-13, ftol=1e-13, gtol=1e-13)
        if fit.cost < 1e-16:
            found.append(unit(fit.x))
    return found


def parallel(a, b):
    return np.linalg.norm(np.cross(unit(a), unit(b))) < 1e-5


def plane_label(n):
    k = np.rint(n / np.max(np.abs(n))).astype(int)
    first = k[np.nonzero(k)[0][0]]
    return tuple(int(q) for q in k * first)


domains = [np.array(s) for s in itertools.product((1, -1), repeat=3)]
pair_count = {1: 0, -1: 0, -3: 0}
neutral_planes = {1: set(), -1: set()}
charged_planes = {1: set(), -1: set()}
for s, t in itertools.combinations(domains, 2):
    dot = int(s @ t)
    pair_count[dot] += 1
    if dot == -3:
        continue
    coherent = search_walls(s, t, alpha, 1.0, 0.0)
    assert all(parallel(n, s + t) or parallel(n, s - t) for n in coherent)
    assert any(parallel(n, s + t) for n in coherent)
    assert any(parallel(n, s - t) for n in coherent)
    for n in coherent:
        if parallel(n, s - t):
            charged_planes[dot].add(plane_label(n))
    for angle, volume in ((alpha, 1.0), (91.0, 1.02)):
        both = search_walls(s, t, angle, volume, 3.0)
        assert both and all(parallel(n, s + t) for n in both)
        neutral_planes[dot].update(plane_label(n) for n in both)

planes_110 = {(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)}
planes_100 = {(1, 0, 0), (0, 1, 0), (0, 0, 1)}
assert neutral_planes[1] == planes_110 and neutral_planes[-1] == planes_100
assert charged_planes[1] == planes_100 and charged_planes[-1] == planes_110


# ---- explicit joining of two domains on a given plane ----
def joining_map(Us, Ut, n):
    v1 = unit(np.cross(n, [0.3, 0.5, 0.8]))
    v2 = np.cross(n, v1)

    def frame(U):
        return np.column_stack([U @ v1, U @ v2, unit(np.linalg.solve(U, n))])
    return frame(Us) @ np.linalg.inv(frame(Ut))


# ---- elastic energy density of an equal-width laminate ----
def to6(m):
    q = np.sqrt(2)
    return np.array([m[0, 0], m[1, 1], m[2, 2],
                     q * m[1, 2], q * m[0, 2], q * m[0, 1]])


C6 = np.diag([c11 - c12] * 3 + [2 * c44] * 3)
C6[:3, :3] += c12
root_C = np.linalg.cholesky(C6 / 1e9).T


def laminate_direct(e1, e2, n):
    # least energy over the strain of one layer and the jump vector
    G = np.column_stack([to6((np.outer(b, n) + np.outer(n, b)) / 2) for b in I3])
    A = 0.5 * np.block([[root_C, root_C @ G], [root_C, np.zeros((6, 3))]])
    rhs = 0.5 * np.concatenate([root_C @ to6(e1), root_C @ to6(e2)])
    x = np.linalg.lstsq(A, rhs, rcond=None)[0]
    return 1e9 * np.sum((A @ x - rhs) ** 2)


def laminate_formula(e1, e2, n):
    d = e1 - e2
    stress = 2 * c44 * d
    for i in range(3):
        stress[i, i] = (c11 - c12) * d[i, i] + c12 * np.trace(d)
    K = (c12 + c44) * np.outer(n, n)
    for i in range(3):
        K[i, i] = c11 * n[i] ** 2 + c44 * (1 - n[i] ** 2)
    tau = stress @ n
    return (np.sum(stress * d) - tau @ np.linalg.solve(K, tau)) / 8


# ---- field of alternating charged walls from a discretized Poisson equation ----
def poisson_stack(P_normal, half_cells=100):
    N = 2 * half_cells
    h = width / half_cells
    P = np.where(np.arange(N) < half_cells, P_normal, -P_normal)
    lap = -2 * np.eye(N) + np.roll(np.eye(N), 1, 0) + np.roll(np.eye(N), -1, 0)
    rhs = (P - np.roll(P, 1)) * h / (epsilon_0 * eps_r)
    phi = np.linalg.lstsq(lap, rhs, rcond=None)[0]
    field = -(np.roll(phi, -1) - phi) / h
    return field, phi.max() - phi.min()


along, across = stretches(alpha)
ratio = along / across
print(f"input P0 = {P0*100:.1f} uC/cm2; lattice angle = {alpha:.2f} deg")
print(f"input cell edge = {cell*1e9:.2f} nm; domain width = {width*1e9:.0f} nm")
print(f"input c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"input relative permittivity = {eps_r:.0f}; band gap = {gap_eV:.1f} eV")
print(f"input rough breakdown field = {breakdown/1e8:.1f} MV/cm")
print(f"stretch along, across polar axis = {along:.6f}, {across:.6f}")
print(f"stretch ratio r = {ratio:.6f}")
print(f"domain pairs 71, 109, 180 deg = "
      f"{pair_count[1]}, {pair_count[-1]}, {pair_count[-3]}")

s = np.array([1, 1, 1])
for name, t in (("71", np.array([1, 1, -1])), ("109", np.array([1, -1, -1]))):
    dot = int(s @ t)
    Us, Ut = stretch_tensor(s, alpha), stretch_tensor(t, alpha)
    theta = np.arccos(unit(s) @ unit(t))
    n_neutral, n_charged = unit(s + t), unit(s - t)
    n_bad = unit(np.cross(s, t))

    charge = {}
    for key, n in (("neutral", n_neutral), ("charged", n_charged)):
        R = joining_map(Us, Ut, n)
        assert np.allclose(R.T @ R, I3, atol=1e-12) and np.linalg.det(R) > 0
        pulled = np.linalg.solve(Us, n)
        area_ratio = np.linalg.det(Us) * np.linalg.norm(pulled)
        charge[key] = P0 * (unit(s) - R @ unit(t)) @ unit(pulled)
        predicted = P0 * across ** 2 * (unit(s) - unit(t)) @ n
        assert abs(charge[key] * area_ratio - predicted) < 1e-12
    assert abs(charge["neutral"]) < 1e-12 and charge["charged"] > 0.5 * P0
    R_bad = joining_map(Us, Ut, n_bad)
    assert np.max(np.abs(R_bad.T @ R_bad - I3)) > 1e-3

    R = joining_map(Us, Ut, n_neutral)
    true_angle = np.arccos(unit(s) @ (R @ unit(t)))
    assert abs(true_angle - 2 * np.arctan(ratio * np.tan(theta / 2))) < 1e-10
    turn = np.arccos((np.trace(R) - 1) / 2)
    assert abs(turn - abs(true_angle - theta)) < 1e-10

    energy = {}
    for tilt in (0, 10, 90):
        a = np.radians(tilt)
        n = np.cos(a) * n_neutral + np.sin(a) * n_bad
        energy[tilt] = laminate_direct(Us, Ut, n)
        assert abs(energy[tilt] - laminate_formula(Us, Ut, n)) < 1e-2
    assert energy[0] < 1e-2 < 1e3 < energy[10] < energy[90]
    for _ in range(5):
        n = unit(rng.normal(size=3))
        assert np.isclose(laminate_direct(Us, Ut, n),
                          laminate_formula(Us, Ut, n), rtol=1e-7, atol=1e-2)

    sigma = P0 * np.linalg.norm(unit(s) - unit(t))
    field = sigma / (2 * epsilon_0 * eps_r)
    E_grid, voltage = poisson_stack(sigma / 2)
    assert np.allclose(np.abs(E_grid), field, rtol=1e-7)
    cell_area = cell ** 2 * (1 if dot == 1 else np.sqrt(2))

    response = chi_difference * (np.outer(unit(s), unit(s))
                                 - np.outer(unit(t), unit(t)))
    field_charge = epsilon_0 * E_work * np.linalg.norm(response @ n_neutral)
    assert np.isclose(field_charge,
                      epsilon_0 * chi_difference * E_work * np.sin(theta))
    misfit = np.linalg.norm(Us - Ut, 2)

    print(f"[{name}] t = {tuple(int(q) for q in t)}; "
          f"neutral plane {plane_label(n_neutral)}, "
          f"charged plane {plane_label(n_charged)}")
    print(f"[{name}] number of neutral planes in family = {len(neutral_planes[dot])}")
    print(f"[{name}] angle s,t = {np.degrees(theta):.3f} deg; "
          f"true angle = {np.degrees(true_angle):.3f} deg")
    print(f"[{name}] rotation R joining the domains = {np.degrees(turn):.3f} deg")
    print(f"[{name}] largest spontaneous strain mismatch = {misfit:.5f}")
    print(f"[{name}] neutral wall tilted 10 deg: {energy[10]/1e6:.3f} MJ/m3")
    print(f"[{name}] neutral wall tilted 90 deg: {energy[90]/1e6:.3f} MJ/m3")
    print(f"[{name}] charged wall: {sigma*100:.2f} uC/cm2 (small strain)")
    print(f"[{name}] charged wall: {charge['charged']*100:.2f} uC/cm2 (finite strain)")
    print(f"[{name}] bare field (linear estimate) = {field/1e8:.2f} MV/cm")
    print(f"[{name}] bare field / breakdown field = {field/breakdown:.1f}")
    print(f"[{name}] potential across one domain = {voltage:.1f} V")
    print(f"[{name}] width where potential equals gap = {gap_eV/field*1e9:.2f} nm")
    print(f"[{name}] screening carriers per wall cell = {sigma*cell_area/e_charge:.3f}")
    print(f"[{name}] bare charge if wall tilts 1 deg toward dP = "
          f"{sigma*np.sin(np.radians(1))*100:.2f} uC/cm2")
    print(f"[{name}] stress scale if rotation is clamped = {c44*turn/1e9:.2f} GPa")
    print(f"[{name}] wall charge if uniform working field lies along dP = "
          f"{field_charge*100:.3f} uC/cm2")
    print(f"[{name}] piezo mismatch scale / spontaneous mismatch = "
          f"{2*d_piezo*E_work/misfit:.3f}")

print(f"input working field = {E_work/1e8:.2f} MV/cm; "
      f"susceptibility difference = {chi_difference:.0f}")
print(f"input piezoelectric coefficient = {d_piezo*1e12:.0f} pm/V")
print(f"piezo strain mismatch, rough scale = {2*d_piezo*E_work:.5f}")
print(f"piezo stress, rough scale = {c11*2*d_piezo*E_work/1e9:.2f} GPa")
print(f"input wall thickness = {wall_thickness*1e9:.1f} nm; "
      f"share of domain width = {wall_thickness/width:.3f}")
print("verified")
```

Running it gives:

```
input P0 = 60.0 uC/cm2; lattice angle = 89.50 deg
input cell edge = 0.40 nm; domain width = 100 nm
input c11, c12, c44 = 300, 150, 80 GPa
input relative permittivity = 50; band gap = 3.0 eV
input rough breakdown field = 1.0 MV/cm
stretch along, across polar axis = 1.008727, 0.995665
stretch ratio r = 1.013119
domain pairs 71, 109, 180 deg = 12, 12, 4
[71] t = (1, 1, -1); neutral plane (1, 1, 0), charged plane (0, 0, 1)
[71] number of neutral planes in family = 6
[71] angle s,t = 70.529 deg; true angle = 71.234 deg
[71] rotation R joining the domains = 0.706 deg
[71] largest spontaneous strain mismatch = 0.01232
[71] neutral wall tilted 10 deg: 0.183 MJ/m3
[71] neutral wall tilted 90 deg: 6.066 MJ/m3
[71] charged wall: 69.28 uC/cm2 (small strain)
[71] charged wall: 68.68 uC/cm2 (finite strain)
[71] bare field (linear estimate) = 7.82 MV/cm
[71] bare field / breakdown field = 7.8
[71] potential across one domain = 78.2 V
[71] width where potential equals gap = 3.83 nm
[71] screening carriers per wall cell = 0.692
[71] bare charge if wall tilts 1 deg toward dP = 1.21 uC/cm2
[71] stress scale if rotation is clamped = 0.99 GPa
[71] wall charge if uniform working field lies along dP = 0.250 uC/cm2
[71] piezo mismatch scale / spontaneous mismatch = 0.081
[109] t = (1, -1, -1); neutral plane (1, 0, 0), charged plane (0, 1, 1)
[109] number of neutral planes in family = 3
[109] angle s,t = 109.471 deg; true angle = 110.174 deg
[109] rotation R joining the domains = 0.703 deg
[109] largest spontaneous strain mismatch = 0.01232
[109] neutral wall tilted 10 deg: 0.172 MJ/m3
[109] neutral wall tilted 90 deg: 6.066 MJ/m3
[109] charged wall: 97.98 uC/cm2 (small strain)
[109] charged wall: 97.55 uC/cm2 (finite strain)
[109] bare field (linear estimate) = 11.07 MV/cm
[109] bare field / breakdown field = 11.1
[109] potential across one domain = 110.7 V
[109] width where potential equals gap = 2.71 nm
[109] screening carriers per wall cell = 1.384
[109] bare charge if wall tilts 1 deg toward dP = 1.71 uC/cm2
[109] stress scale if rotation is clamped = 0.98 GPa
[109] wall charge if uniform working field lies along dP = 0.250 uC/cm2
[109] piezo mismatch scale / spontaneous mismatch = 0.081
input working field = 0.10 MV/cm; susceptibility difference = 30
input piezoelectric coefficient = 50 pm/V
piezo strain mismatch, rough scale = 0.00100
piezo stress, rough scale = 0.30 GPa
input wall thickness = 1.0 nm; share of domain width = 0.010
verified
```
